**Interface traps: loss signal against capacitance background**

The program asserts that conductance gives a smaller false trap density than a low–high capacitance difference when φ < 0.402 Δ, to first order. Here φ is the phase error in radians and Δ is the fractional mismatch between the capacitance readings. Nonlinear trap kinetics, integrated in time, are compared with the complex trap response and with the heat produced per cycle. The depletion capacitance is compared with a numerical integration of Poisson's equation. Simulated faulty readings of a trap-free capacitor test the error formulas, and random sampling tests the noise ratio. For a true density of 5×10⁹ cm⁻² eV⁻¹, a 0.5 % mismatch gives a false 2.6×10⁹, while a 0.2 mrad phase error gives 2.6×10⁸. The output also shows the limits: random noise that is equally large in all complex-capacitance readings (admittance divided by jω), whatever their frequency, makes conductance 1.76 times less precise, and potential fluctuations of 52 mV lower the loss peak from 0.402 to 0.237.

## Check in Python

```python
"""
Result under test: in a depleted MOS capacitor, interface traps of density D
add Cit*F(x) to the depletion capacitance CD, with Cit = q*D, x = omega*tau and
F(x) = ln(1+jx)/(jx).  The loss part L = -Im F peaks at about 0.402.
A fractional mismatch m between low- and high-frequency capacitance readings
gives a false Cit of m*CD*(1+CD/Cox); a phase error p in a conductance reading
gives p*CD*(1+CD/Cox)/0.402.  Conductance therefore wins if p < 0.402*m.
Capacitances are per area (F/cm2), D is per cm2 per eV, lengths are in cm.
Complex capacitance means admittance/(j*omega) = C - j*G/omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = const.e
T = 300.0
vt = const.k * T / q                       # thermal voltage, V
eps0 = const.epsilon_0 / 100               # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0

# Rough typical values for a well-passivated Si/SiO2 capacitor
t_ox = 10e-7                               # cm
doping = 1e16                              # cm^-3, n-type
bending = 0.20                             # V, depletion band bending
D_true = 5e9                               # cm^-2 eV^-1
capture = 1e-8                             # cm^3/s, cross section * velocity
n_i = 1e10                                 # cm^-3
N_c = 2.8e19                               # cm^-3
mobility = 1200.0                          # cm^2/Vs
area = 1e-3                                # cm^2
R_series = 20.0                            # ohm
mismatch = 5e-3                            # between two capacitance readings
phase = 2e-4                               # rad
f_low, f_high = 0.1, 1e6                   # Hz


def response(x):
    return np.log(1 + 1j * x) / (1j * x)


def loss(x):
    return np.log1p(x**2) / (2 * x)


def depletion_cap(psi, N):
    """Depletion capacitance including the majority-carrier tail."""
    tail = 1 - np.exp(-psi / vt)
    return tail * np.sqrt(eps_si * q * N / (2 * (psi - vt * tail)))


def kinetics(x, amplitude, steps=800):
    """Nonlinear capture and emission in time, with tau = 1.

    Returns storage, loss and heat per cycle, scaled to Cit and drive.
    """
    energy = np.linspace(-18, 18, 181)     # (E - E_F)/kT
    de = energy[1] - energy[0]
    emission = np.exp(energy)
    f = 1 / (1 + emission)
    f_start = f.copy()
    h = 2 * np.pi / (x * steps)
    periods = int(3 * x) + 5
    in_phase = quadrature = heat = 0.0
    for i in range(periods * steps):
        angle = 2 * np.pi * (i % steps) / steps
        k0 = np.exp(amplitude * np.sin(angle))
        k1 = np.exp(amplitude * np.sin(angle + x * h))
        new = (f + h / 2 * (k0 * (1 - f) - emission * f + k1)) \
            / (1 + h / 2 * (k1 + emission))
        if i >= (periods - 1) * steps:
            charge = np.sum(f - f_start) * de
            in_phase += 2 / steps * charge * np.sin(angle)
            quadrature += 2 / steps * charge * np.cos(angle)
            mid = (f + new) / 2
            k_mid = np.exp(amplitude * np.sin(angle + x * h / 2))
            drop = np.log(k_mid * (1 - mid) / (emission * mid))
            heat += np.sum((new - f) * drop) * de
        f = new
    return (in_phase / amplitude, -quadrature / amplitude,
            heat / (np.pi * amplitude**2))


# Trap response and dissipated heat from time-domain kinetics
for x in (0.5, 2.0, 8.0):
    storage_t, loss_t, heat_t = kinetics(x, 0.02)
    assert abs(storage_t / response(x).real - 1) < 2e-3
    assert abs(loss_t / loss(x) - 1) < 2e-3
    assert abs(heat_t / loss(x) - 1) < 2e-3


# Loss peak: stationarity condition against direct energy integration
def loss_by_energy(x):
    def integrand(e):
        f0 = 1 / (1 + np.exp(e))
        return f0 * (1 - f0) * x * f0 / (1 + (x * f0)**2)
    return quad(integrand, -35, 35, epsabs=1e-11, limit=200)[0]


x_peak = brentq(lambda x: 2 * x**2 / (1 + x**2) - np.log1p(x**2), 1, 4)
peak = loss(x_peak)
search = minimize_scalar(lambda x: -loss_by_energy(x), bounds=(1, 4),
                         method="bounded", options={"xatol": 1e-6})
assert abs(search.x - x_peak) < 1e-3 and abs(-search.fun - peak) < 1e-7

# The loss spectrum, integrated over ln(omega), returns the whole Cit
sum_rule = 2 / np.pi * quad(lambda s: loss(np.exp(s)), -30, 30, limit=300)[0]
assert abs(sum_rule - 1) < 1e-6


# Depletion capacitance from the integrated Poisson equation, with holes
def poisson_charge(psi):
    p_bulk = n_i**2 / doping

    def density(u):
        return q * (doping * (1 - np.exp(-u / vt))
                    + p_bulk * (np.exp(u / vt) - 1))
    return np.sqrt(2 * eps_si * quad(density, 0, psi, epsabs=0,
                                     epsrel=1e-11)[0])


CD = depletion_cap(bending, doping)
step = 1e-4
CD_poisson = (poisson_charge(bending + step)
              - poisson_charge(bending - step)) / (2 * step)
assert abs(CD_poisson / CD - 1) < 1e-4

Cox = eps_ox / t_ox
C0 = Cox * CD / (Cox + CD)
s2 = (Cox / (Cox + CD))**2
Cit = q * D_true
n_s = doping * np.exp(-bending / vt)
tau = 1 / (capture * n_s)
w_peak = x_peak / tau
Rs_area = R_series * area


def terminal(w, D, Rs=0.0):
    """Complex capacitance seen at the gate, from series impedances."""
    inner = CD + q * D * response(w * tau)
    return 1 / (1j * w * (1 / (1j * w * Cox) + 1 / (1j * w * inner) + Rs))


def remove_oxide(C):
    return Cox * C / (Cox - C)


def read_capacitance(D, mismatch=0.0, gain=0.0, Rs=0.0):
    low = terminal(2 * np.pi * f_low, D, Rs).real * (1 + gain + mismatch)
    high = terminal(2 * np.pi * f_high, D, Rs).real * (1 + gain)
    return (remove_oxide(low) - remove_oxide(high)) / q


def parallel_loss(C, G_over_w):
    return G_over_w * Cox**2 / (G_over_w**2 + (Cox - C)**2)


def read_conductance(D, phase=0.0, gain=0.0, Rs=0.0):
    C = terminal(w_peak, D, Rs) * (1 + gain) * np.exp(-1j * phase)
    return parallel_loss(C.real, -C.imag) / (peak * q)


# First-order terminal signals against the full network
dC = (terminal(2 * np.pi * f_low, D_true)
      - terminal(2 * np.pi * f_low, 0)).real
loss_signal = -terminal(w_peak, D_true).imag
assert abs(dC / (s2 * Cit) - 1) < 0.02
assert abs(loss_signal / (s2 * peak * Cit) - 1) < 0.02

# False trap densities from faulty readings of a trap-free capacitor
scale = CD * (1 + CD / Cox) / q
false_C = read_capacitance(0, mismatch=mismatch)
false_G = read_conductance(0, phase=phase)
false_R = read_conductance(0, Rs=Rs_area)
angle_R = w_peak * Rs_area * C0
assert abs(false_C / (mismatch * scale) - 1) < 0.01
assert abs(false_G / (phase * scale / peak) - 1) < 0.01
assert abs(false_R / (angle_R * scale / peak) - 1) < 0.01
assert read_conductance(0, phase=0.95 * peak * mismatch) < false_C
assert read_conductance(0, phase=1.05 * peak * mismatch) > false_C

# A common gain error only rescales, and creates no traps
gain = 5e-3
rescale = gain * (1 + 2 * CD / Cox)
gain_C = read_capacitance(D_true, gain=gain) / read_capacitance(D_true) - 1
gain_G = read_conductance(D_true, gain=gain) / read_conductance(D_true) - 1
assert abs(gain_C / rescale - 1) < 0.05
assert abs(gain_G / rescale - 1) < 0.05
assert abs(read_capacitance(0, gain=gain)) < 1e-6 * D_true
assert abs(read_conductance(0, gain=gain)) < 1e-6 * D_true

# Random noise, equal in both parts of the complex capacitance and at all
# frequencies (not equal noise in current or admittance)
rng = np.random.default_rng(7)
noise = 1e-4 * C0 * rng.standard_normal((4, 40000))
D_from_C = (remove_oxide(C0 + noise[0]) - remove_oxide(C0 + noise[1])) / q
D_from_G = parallel_loss(C0 + noise[2], noise[3]) / (peak * q)
noise_ratio = D_from_G.std() / D_from_C.std()
noise_law = 1 / (peak * np.sqrt(2))
assert abs(noise_ratio / noise_law - 1) < 0.03

# Surface-potential mismatch and doping error
shift = 2e-3
false_shift = (depletion_cap(bending - shift, doping) - CD) / q
assert abs(false_shift / (CD * shift / (2 * (bending - vt)) / q) - 1) < 0.03
loss_shift = loss(x_peak * np.exp(shift / vt)) / peak - 1
doping_error = 0.02
false_doping = (depletion_cap(bending, doping * (1 + doping_error)) - CD) / q
assert abs(false_doping / (CD * doping_error / 2 / q) - 1) < 0.02

# Effects outside the model
sigma = 2.0                                # fluctuation in units of kT/q
v = np.linspace(-8 * sigma, 8 * sigma, 1601)
weight = np.exp(-v**2 / (2 * sigma**2))
weight /= weight.sum()
broad = minimize_scalar(lambda s: -np.sum(weight * loss(np.exp(s + v))),
                        bounds=(-2, 4), method="bounded")
broad_peak = -broad.fun
assert broad_peak < peak
ac = 0.010                                 # V, amplitude at the surface
ac_change = kinetics(x_peak, ac / vt)[1] / peak - 1
hole_ratio = n_i**2 / doping * np.exp(bending / vt) / n_s
relax_angle = w_peak * eps_si / (q * mobility * doping)
field = poisson_charge(bending) / eps_ox / 1e6
barrier, mass = 3.1, 0.42                  # eV and free-electron masses
kappa = np.sqrt(2 * mass * const.m_e * barrier * q) / const.hbar
log_tunnel = -2 * kappa * t_ox / 100 / np.log(10)

good_match = 2e-4
nF = 1e9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal voltage kT/q", vt * 1e3, "mV")
show("Oxide thickness", t_ox * 1e7, "nm")
show("Doping", doping, "cm^-3")
show("Band bending", bending, "V")
show("True trap density D", D_true, "cm^-2 eV^-1")
show("Capture coefficient", capture, "cm^3/s")
show("Gate area", area, "cm^2")
show("Series resistance", R_series, "ohm")
show("Oxide capacitance Cox", Cox * nF, "nF/cm^2")
show("Depletion capacitance CD", CD * nF, "nF/cm^2")
show("Trap-free gate capacitance C0", C0 * nF, "nF/cm^2")
show("Trap capacitance Cit", Cit * nF, "nF/cm^2")
show("Oxide factor s^2", s2)
show("Surface electron density", n_s, "cm^-3")
show("Trap time tau", tau * 1e6, "us")
show("x at loss peak", x_peak)
show("Peak loss fraction L", peak)
show("Frequency of loss peak", w_peak / (2 * np.pi) / 1e3, "kHz")
show("Sum rule, recovered Cit / Cit", sum_rule, digits=7)
show("Low-frequency capacitance signal", dC * nF, "nF/cm^2")
show("Capacitance signal / C0", 100 * dC / C0, "%", 3)
show("Loss signal G/omega at gate", loss_signal * nF, "nF/cm^2")
show("Conductance signal of device", loss_signal * w_peak * area * 1e9, "nS")
show("Capacitance mismatch", 100 * mismatch, "%")
show("Mismatch background", mismatch * C0 * nF, "nF/cm^2")
show("Phase error", phase * 1e3, "mrad")
show("Phase-error background", phase * C0 * nF, "nF/cm^2")
show("Break-even phase error", peak * mismatch * 1e3, "mrad")
show("False D, capacitance mismatch", false_C, "cm^-2 eV^-1", 3)
show("False D, conductance phase error", false_G, "cm^-2 eV^-1", 3)
show("Series-resistance loss angle", angle_R * 1e3, "mrad", 3)
show("False D, conductance series resistance", false_R, "cm^-2 eV^-1", 3)
show("D read by capacitance, mismatch +",
     read_capacitance(D_true, mismatch, Rs=Rs_area), "cm^-2 eV^-1", 3)
show("D read by capacitance, mismatch -",
     read_capacitance(D_true, -mismatch, Rs=Rs_area), "cm^-2 eV^-1", 3)
show("D read by conductance, phase +",
     read_conductance(D_true, phase, Rs=Rs_area), "cm^-2 eV^-1", 3)
show("D read by conductance, phase -",
     read_conductance(D_true, -phase, Rs=Rs_area), "cm^-2 eV^-1", 3)
show("D read by capacitance, no errors", read_capacitance(D_true),
     "cm^-2 eV^-1")
show("Common gain error", 100 * gain, "%")
show("Resulting change, capacitance D", 100 * gain_C, "%", 3)
show("Resulting change, conductance D", 100 * gain_G, "%", 3)
show("Well-matched capacitance pair, mismatch", 100 * good_match, "%")
show("False D, well-matched pair",
     read_capacitance(0, good_match), "cm^-2 eV^-1", 3)
show("Equal-noise error ratio G/C, sampled", noise_ratio, digits=3)
show("Equal-noise error ratio G/C, formula", noise_law, digits=3)
show("Surface-potential mismatch", shift * 1e3, "mV")
show("False D from it, capacitance", false_shift, "cm^-2 eV^-1", 3)
show("Loss change from it, conductance", 100 * loss_shift, "%", 2)
show("Doping error", 100 * doping_error, "%")
show("False D from it, calculated CD", false_doping, "cm^-2 eV^-1", 3)
show("Potential fluctuation, standard deviation", sigma * vt * 1e3, "mV", 3)
show("Peak loss fraction with fluctuation", broad_peak, digits=3)
show("Loss change at 10 mV surface amplitude", 100 * ac_change, "%", 2)
show("Surface hole/electron ratio", hole_ratio, digits=2)
show("Dielectric-relaxation angle", relax_angle, "rad", 2)
show("Doping / band density of states", doping / N_c, digits=2)
show("Oxide field from depletion charge", field, "MV/cm", 2)
show("log10 of oxide tunnelling factor", log_tunnel, digits=3)
print("success")
```

It prints:

```
Temperature: 300 K
Thermal voltage kT/q: 25.85 mV
Oxide thickness: 10 nm
Doping: 1e+16 cm^-3
Band bending: 0.2 V
True trap density D: 5e+09 cm^-2 eV^-1
Capture coefficient: 1e-08 cm^3/s
Gate area: 0.001 cm^2
Series resistance: 20 ohm
Oxide capacitance Cox: 345.3 nF/cm^2
Depletion capacitance CD: 69 nF/cm^2
Trap-free gate capacitance C0: 57.51 nF/cm^2
Trap capacitance Cit: 0.8011 nF/cm^2
Oxide factor s^2: 0.6947
Surface electron density: 4.367e+12 cm^-3
Trap time tau: 22.9 us
x at loss peak: 1.98
Peak loss fraction L: 0.4024
Frequency of loss peak: 13.76 kHz
Sum rule, recovered Cit / Cit: 1
Low-frequency capacitance signal: 0.5554 nF/cm^2
Capacitance signal / C0: 0.966 %
Loss signal G/omega at gate: 0.2234 nF/cm^2
Conductance signal of device: 19.32 nS
Capacitance mismatch: 0.5 %
Mismatch background: 0.2875 nF/cm^2
Phase error: 0.2 mrad
Phase-error background: 0.0115 nF/cm^2
Break-even phase error: 2.012 mrad
False D, capacitance mismatch: 2.59e+09 cm^-2 eV^-1
False D, conductance phase error: 2.57e+08 cm^-2 eV^-1
Series-resistance loss angle: 0.0995 mrad
False D, conductance series resistance: 1.28e+08 cm^-2 eV^-1
D read by capacitance, mismatch +: 7.6e+09 cm^-2 eV^-1
D read by capacitance, mismatch -: 2.36e+09 cm^-2 eV^-1
D read by conductance, phase +: 5.39e+09 cm^-2 eV^-1
D read by conductance, phase -: 4.87e+09 cm^-2 eV^-1
D read by capacitance, no errors: 4.946e+09 cm^-2 eV^-1
Common gain error: 0.5 %
Resulting change, capacitance D: 0.702 %
Resulting change, conductance D: 0.702 %
Well-matched capacitance pair, mismatch: 0.02 %
False D, well-matched pair: 1.03e+08 cm^-2 eV^-1
Equal-noise error ratio G/C, sampled: 1.76
Equal-noise error ratio G/C, formula: 1.76
Surface-potential mismatch: 2 mV
False D from it, capacitance: 2.48e+09 cm^-2 eV^-1
Loss change from it, conductance: -0.18 %
Doping error: 2 %
False D from it, calculated CD: 4.29e+09 cm^-2 eV^-1
Potential fluctuation, standard deviation: 51.7 mV
Peak loss fraction with fluctuation: 0.237
Loss change at 10 mV surface amplitude: -1.3 %
Surface hole/electron ratio: 5.2e-06
Dielectric-relaxation angle: 4.7e-08 rad
Doping / band density of states: 0.00036
Oxide field from depletion charge: 0.07 MV/cm
log10 of oxide tunnelling factor: -50.8
success
```
